# Image-Charge Energy Gain from Staircase Over-Barrier Neutralization: verification in Python

```python
"""
Result under test (Hartree atomic units): an ion of initial charge q nearing
a metal of work function W, neutralized one electron at a time whenever the
barrier top sinks to the Fermi level, gains the kinetic energy
    W q^(3/2) / (3 sqrt 2) * [1 - 15/(16 q) + ...]   for large q.
Symbols: R ion distance from the image plane, z electron height, Q current
charge, R_Q = g(Q)/W distance at which charge Q captures an electron.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
U_IN_ME = const.atomic_mass / const.m_e


def electron_potential(z, rho, R, Q):
    """Electron energy from the ion, the ion's image and its own image."""
    return (-Q / np.sqrt((R - z)**2 + rho**2)
            + Q / np.sqrt((R + z)**2 + rho**2) - 1 / (4 * z))


def saddle_ratio(Q):
    """Saddle height divided by R, closed form."""
    return 1 / np.sqrt(4 * np.sqrt(Q * (Q + 1.0)) + 4 * Q + 1)


def g_closed(Q):
    s = saddle_ratio(Q)
    return 2 * Q * s / (1 - s**2) + 1 / (4 * s)


def staircase_gain(q, W):
    Q = np.arange(1, q + 1, dtype=float)
    return np.sum((2 * Q - 1) * W / (4 * g_closed(Q)))


def leading_gain(q, W):
    return W * q**1.5 / (3 * np.sqrt(2))


# --- image force and image potential from the induced surface charge
Q0, R0, z0 = 7.0, 3.0, 0.8


def induced(rho):
    return -Q0 * R0 / (2 * np.pi * (R0**2 + rho**2)**1.5)


force = quad(lambda r: -induced(r) * Q0 * R0 / (R0**2 + r**2)**1.5
             * 2 * np.pi * r, 0, np.inf)[0]
assert abs(force / (Q0**2 / (4 * R0**2)) - 1) < 1e-7
phi_ind = quad(lambda r: induced(r) * 2 * np.pi * r / np.hypot(z0, r),
               0, np.inf)[0]
assert abs(phi_ind / (-Q0 / (R0 + z0)) - 1) < 1e-6
# own image energy of the electron: work against the force of a unit charge
work = quad(lambda z: force / Q0**2 * R0**2 / z**2, z0, np.inf)[0]
assert abs(work - 1 / (4 * z0)) < 1e-6

# --- saddle and threshold by direct search on the potential
for Q in (1, 2, 5, 30, 1000):
    R = 10.0
    found = minimize_scalar(lambda s: -electron_potential(s * R, 0, R, Q),
                            bounds=(1e-4, 0.95), method="bounded",
                            options={"xatol": 1e-11})
    assert abs(found.fun * R / g_closed(Q) - 1) < 1e-9
    assert abs(found.x / saddle_ratio(Q) - 1) < 1e-4
    zs = found.x * R
    assert (electron_potential(zs, 0.05 * R, R, Q)
            > electron_potential(zs, 0.0, R, Q))
assert abs((g_closed(1000.0) / np.sqrt(2000.0) - 1) * 16000 - 1) < 0.01


# --- Newtonian approach with the barrier examined at every step
def newton_gain(q, W, energy, mass=2.0e5, R_start=2000.0, step=1e-3):
    s_grid = np.geomspace(0.02, 0.9, 500)
    R, v, Q = R_start, np.sqrt(2 * energy / mass), q
    while Q > 0:
        dt = step * R / v
        a_old = Q**2 / (4 * R**2) / mass
        R -= v * dt + 0.5 * a_old * dt**2
        v += 0.5 * (a_old + Q**2 / (4 * R**2) / mass) * dt
        while Q > 0 and electron_potential(s_grid * R, 0, R, Q).max() < -W:
            Q -= 1
    return 0.5 * mass * v**2 - energy + q**2 / (4 * R_start)


newton_slow = newton_gain(6, 0.16, 1.0)
newton_fast = newton_gain(6, 0.16, 50.0)
sum_six = staircase_gain(6, 0.16)
assert abs(newton_slow / sum_six - 1) < 3e-3   # capture is late by up to one step
assert abs(newton_fast / sum_six - 1) < 3e-3

# --- large-charge limit, first correction, share before first capture
big = 10**6
ratio_big = staircase_gain(big, 1.0) / leading_gain(big, 1.0)
coefficient = big * (1 - ratio_big)
assert abs(ratio_big - 1) < 2e-6
assert abs(coefficient - 15 / 16) < 3e-3       # next term is of order q^-1/2
share_big = big**2 / (4 * g_closed(float(big))) / staircase_gain(big, 1.0)
assert abs(share_big - 0.75) < 1e-5

# --- worked example: rough values for clean aluminium
q, W_eV, mass_u, E0_eV = 30, 4.3, 130.0, 300.0
band_eV, plasmon_eV, temperature = 11.7, 10.0, 300.0
W, E0, mass = W_eV / HARTREE_EV, E0_eV / HARTREE_EV, mass_u * U_IN_ME
charges = np.arange(1, q + 1, dtype=float)
R_thr = g_closed(charges) / W
gain = staircase_gain(q, W)
lead = leading_gain(q, W)
corrected = lead * (1 - 15 / (16 * q))
before = q**2 / (4 * R_thr[-1])
inverse = np.append(1 / R_thr, 0.0)
by_charge = charges**2 / 4 * (inverse[:-1] - inverse[1:])
assert abs(by_charge.sum() / gain - 1) < 1e-12


# --- capture delay and tunnelling: emission current through the barrier
def barrier_exponent(depth, field):
    """Semiclassical exponent of the image-rounded triangular barrier."""
    f = field / depth**2
    return (4 * np.sqrt(2) / 3 * depth**1.5 / field
            * (1 - f + f / 6 * np.log(f)))


F_test = 0.5 * W**2
root = np.sqrt(W**2 - F_test)
z_in, z_out = (W - root) / (2 * F_test), (W + root) / (2 * F_test)
action = quad(lambda z: 2 * np.sqrt(2 * max(W - F_test * z - 1 / (4 * z), 0)),
              z_in, z_out, limit=200)[0]
assert abs(barrier_exponent(W, F_test) / action - 1) < 0.015


def capture_table(tunnelling):
    """Transmission rate divided by R^2 against the field below the ion.

    It serves as the capture rate: every transmitted electron is counted as
    captured, although many can return to the metal.
    """
    fields = W**2 * np.geomspace(0.02, 12, 600)
    eps = np.linspace(0, band_eV / HARTREE_EV, 1000)
    G = barrier_exponent(W + eps[None, :], fields[:, None])
    D = 1 / (1 + np.exp(np.clip(G, -600, 600))) if tunnelling else G < 0
    J = np.sum(eps * D, axis=1) * (eps[1] - eps[0]) / (2 * np.pi**2)
    x = np.linspace(0, 6, 601)
    local = fields[:, None] * (1 + x[None, :]**2)**-1.5
    J_local = np.interp(local, fields, J, left=0.0)
    return fields, 2 * np.pi * np.sum(x * J_local, axis=1) * (x[1] - x[0])


def master_gain(rate, steps=6000, R_start=600.0, R_end=3.0):
    """Mean gain, median first-capture distance, mean charge left."""
    grid = np.geomspace(R_start, R_end, steps + 1)
    Qs = np.arange(q + 1, dtype=float)
    P = np.zeros(q + 1)
    P[q] = 1.0
    total, median = q**2 / (4 * R_start), None
    for R_old, R_new in zip(grid[:-1], grid[1:]):
        total += (P @ Qs**2) / 4 * (1 / R_new - 1 / R_old)
        v = np.sqrt(2 * (E0 + total) / mass)
        h = (R_old - R_new) / v * rate(Qs, R_new)
        inflow = 0.0
        for Q in range(q, -1, -1):
            P[Q] = (P[Q] + inflow) / (1 + h[Q])
            inflow = h[Q] * P[Q]
        if median is None and P[q] < 0.5:
            median = R_new
    assert abs(P.sum() - 1) < 1e-8
    return total, median, P @ Qs


depth_all = np.append(0.0, g_closed(charges))
instant = master_gain(lambda Q, R: np.where(depth_all > W * R, 1e9, 0.0))
assert abs(instant[0] / gain - 1) < 3e-3       # must return the staircase


def rate_from(table):
    return lambda Q, R: R**2 * np.interp(2 * Q / R**2, *table, left=0.0)


rate_tunnel = rate_from(capture_table(True))
delayed = master_gain(rate_from(capture_table(False)))
tunnelled = master_gain(rate_tunnel)
assert abs(master_gain(rate_tunnel, steps=3000)[0] / tunnelled[0] - 1) < 5e-3
assert delayed[0] > gain                       # late capture raises the gain
assert tunnelled[0] < delayed[0]               # tunnelling brings it forward
assert max(delayed[2], tunnelled[2]) < 0.1

# --- capture level of the first electron, with its image shift
R_first = R_thr[-1]
n_level = q / np.sqrt(2 * (W + (2 * q - 1) / (4 * R_first)))
orbit = n_level**2 / q
spacing = q**2 / n_level**3
stark = 3 * n_level**2 / q * q / (4 * R_first**2)
v_end = np.sqrt(2 * (E0 + gain) / mass)
field_unit = HARTREE_EV / BOHR_NM

print(f"initial charge q: {q}")
print(f"work function (rough, aluminium): {W_eV:.1f} eV = {W:.4f} hartree")
print(f"ion mass: {mass_u:.0f} u; initial kinetic energy: {E0_eV:.0f} eV")
print(f"band depth (rough): {band_eV:.1f} eV")
print(f"surface plasmon energy (rough): {plasmon_eV:.0f} eV")
for Q in (30, 20, 10, 5, 1):
    print(f"capture distance at Q={Q}: {R_thr[Q-1]*BOHR_NM:.3f} nm")
print(f"leading sqrt(2q)/W at q=30: {np.sqrt(2*q)/W*BOHR_NM:.3f} nm")
print(f"saddle height at first capture: "
      f"{saddle_ratio(q)*R_first*BOHR_NM:.3f} nm")
print(f"surface field W^2 at threshold: {W**2*field_unit:.2f} V/nm")
print(f"staircase energy gain: {gain*HARTREE_EV:.2f} eV")
print(f"leading formula: {lead*HARTREE_EV:.2f} eV")
print(f"formula with 15/(16q) term: {corrected*HARTREE_EV:.2f} eV")
print(f"gain before first capture: {before*HARTREE_EV:.2f} eV")
print(f"share before first capture: {before/gain:.4f}")
print(f"share gained at Q<=3: {by_charge[:3].sum()/gain:.4f}")
for n in (10, 30, 100, 1000):
    print(f"staircase/leading at q={n}: "
          f"{staircase_gain(n, W)/leading_gain(n, W):.5f}")
print(f"q*(1-ratio) at q=10^6: {coefficient:.5f} (15/16={15/16:.5f})")
print(f"share before first capture at q=10^6: {share_big:.6f}")
print(f"Newton test q=6, W=0.16: slow {newton_slow:.5f}, "
      f"fast {newton_fast:.5f}, sum {sum_six:.5f} hartree")
print(f"gain with delay, no tunnelling: {delayed[0]*HARTREE_EV:.1f} eV "
      f"({100*(delayed[0]/gain-1):+.1f} %)")
print(f"gain with delay and tunnelling: {tunnelled[0]*HARTREE_EV:.1f} eV "
      f"({100*(tunnelled[0]/gain-1):+.1f} %)")
print(f"median first capture, delay only: {delayed[1]*BOHR_NM:.2f} nm")
print(f"median first capture, tunnelling: {tunnelled[1]*BOHR_NM:.2f} nm")
print(f"first capture level n: {n_level:.1f}")
print(f"first capture orbit radius n^2/q: {orbit*BOHR_NM:.2f} nm")
print(f"level spacing there: {spacing*HARTREE_EV:.2f} eV")
print(f"large-n Stark estimate in ion's image field: {stark*HARTREE_EV:.2f} eV")
print(f"dynamic-image parameter v/(omega_s R_1): "
      f"{v_end/(plasmon_eV/HARTREE_EV*R_thr[0]):.5f}")
print(f"kT/W at {temperature:.0f} K: "
      f"{const.k*temperature/const.e/W_eV:.4f}")
print("verified")
```

Output:

```
initial charge q: 30
work function (rough, aluminium): 4.3 eV = 0.1580 hartree
ion mass: 130 u; initial kinetic energy: 300 eV
band depth (rough): 11.7 eV
surface plasmon energy (rough): 10 eV
capture distance at Q=30: 2.599 nm
capture distance at Q=20: 2.125 nm
capture distance at Q=10: 1.507 nm
capture distance at Q=5: 1.072 nm
capture distance at Q=1: 0.500 nm
leading sqrt(2q)/W at q=30: 2.594 nm
saddle height at first capture: 0.167 nm
surface field W^2 at threshold: 12.84 V/nm
staircase energy gain: 162.34 eV
leading formula: 166.54 eV
formula with 15/(16q) term: 161.33 eV
gain before first capture: 124.65 eV
share before first capture: 0.7678
share gained at Q<=3: 0.0066
staircase/leading at q=10: 0.93548
staircase/leading at q=30: 0.97477
staircase/leading at q=100: 0.99165
staircase/leading at q=1000: 0.99910
q*(1-ratio) at q=10^6: 0.93642 (15/16=0.93750)
share before first capture at q=10^6: 0.750001
Newton test q=6, W=0.16: slow 0.50120, fast 0.50115, sum 0.50091 hartree
gain with delay, no tunnelling: 209.0 eV (+28.7 %)
gain with delay and tunnelling: 166.9 eV (+2.8 %)
median first capture, delay only: 2.26 nm
median first capture, tunnelling: 3.02 nm
first capture level n: 31.3
first capture orbit radius n^2/q: 1.73 nm
level spacing there: 0.80 eV
large-n Stark estimate in ion's image field: 8.31 eV
dynamic-image parameter v/(omega_s R_1): 0.00345
kT/W at 300 K: 0.0060
verified
```
